**Caging on the dice lattice at half a flux quantum per rhombus**

With hopping $t$ between hubs (six neighbours) and rims (three neighbours), the levels at half flux are $0$ and $\pm\sqrt6\,t$, and packets stay in strictly bounded cages. Here $f$ is the number of flux quanta $h/e$ per rhombus and $a$ is the hub-rim distance. The program asserts the flat levels by Bloch diagonalization, and at four other fluxes it asserts the relation between $E^2$ and the levels of a separately built triangular lattice. On a finite piece of 91 hubs and 216 rims it asserts the compact eigenstates, the zero-level projector and the closed formulas for packets. The output shows 7 sites reached from a hub and 13 from a rim, none farther than $2a$ from the starting rim. At zero flux, 87 % of a hub packet is outside the cage at the time when the half-flux packet has returned. At $a=100$ nm, half flux needs 0.239 T. The numerical example combines this spacing and GaAs constants with $t=0.1$ meV, an illustrative value that a GaAs dot lattice cannot reach: with hub-rim hopping alone, the effective mass limits $t$ to about 0.054 meV at this spacing. The example's energies and times in physical units are therefore not predictions for a GaAs device. Among the simulated faults, scatter of the dot energies by 0.1 meV rms gives the largest mean escape.

## Program and output

```python
"""Aharonov-Bohm caging on the dice lattice.

Result under test: with hub-rim hopping t and half a flux quantum h/e per
rhombus, the spectrum is {-sqrt(6) t, 0, +sqrt(6) t} and packets stay in
strictly bounded cages.

Symbols: f = flux quanta per rhombus; a = hub-rim distance; hub = site with
six neighbours; rim = site with three; T = hopping block from hubs to rims.
Sites carry integer coordinates (p, q): position = (p*A1 + q*A2)/3, where
A1, A2 are hub-lattice vectors of length sqrt(3)*a at 60 degrees.
Model energies are in units of t and model times in units of hbar/t.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as sc

# Six links around a hub, counterclockwise, and six hub-to-hub vectors.
LINKS = [(2, -1), (1, 1), (-1, 2), (-2, 1), (-1, -1), (1, -2)]
HUB_VECTORS = [(3, 0), (0, 3), (-3, 3), (-3, 0), (0, -3), (3, -3)]
ROOT6 = np.sqrt(6.0)
rng = np.random.default_rng(7)


def landau_phase(p, dp, dq, f):
    """Straight-line Peierls phase in a gauge periodic along A1."""
    return 2 * np.pi * f * (p + dp / 2) * dq / 3


def dice_bloch(flux, k, hub_offset=0.0):
    """Bloch matrix for rational flux; p modulo 3*period labels the sites."""
    period, f = flux.denominator, float(flux)
    size = 3 * period
    h = np.zeros((size, size), complex)
    for p in range(0, size, 3):
        for dp, dq in LINKS:
            angle = landau_phase(p, dp, dq, f) + (k[0] * dp + k[1] * dq) / 3
            h[(p + dp) % size, p] += np.exp(1j * angle)
    h = h + h.conj().T
    for p in range(0, size, 3):
        h[p, p] += hub_offset
    return h


def triangular_bloch(flux, k):
    """Hub lattice alone, unit direct hopping, in the same field."""
    period, f = flux.denominator, float(flux)
    h = np.zeros((period, period), complex)
    for i in range(period):
        for dp, dq in HUB_VECTORS:
            angle = landau_phase(3 * i, dp, dq, f)
            angle += (k[0] * dp + k[1] * dq) / 3
            h[(i + dp // 3) % period, i] += np.exp(1j * angle)
    return h


# ---- bulk spectrum at half flux, without and with a hub energy offset
half = Fraction(1, 2)
grid = 2 * np.pi * np.arange(12) / 12
offset = 0.7
root = np.sqrt(offset**2 / 4 + 6)
flat = np.repeat([-ROOT6, 0.0, ROOT6], 2)
flat_offset = np.repeat([offset / 2 - root, 0.0, offset / 2 + root], 2)
flat_error = 0.0
for k1 in grid:
    for k2 in grid:
        levels = np.linalg.eigvalsh(dice_bloch(half, (k1, k2)))
        flat_error = max(flat_error, np.abs(levels - flat).max())
        levels = np.linalg.eigvalsh(dice_bloch(half, (k1, k2), offset))
        assert np.abs(levels - flat_offset).max() < 1e-11
assert flat_error < 1e-11

# ---- other fluxes: E^2 = 6 + 2 cos(pi f) * (triangular-lattice level)
map_error = 0.0
for flux in [Fraction(0), Fraction(1, 3), Fraction(2, 5), Fraction(3, 7)]:
    for k in rng.uniform(0, 2 * np.pi, (8, 2)):
        top = np.linalg.eigvalsh(dice_bloch(flux, k))[-flux.denominator:]
        tri = np.linalg.eigvalsh(triangular_bloch(flux, k))
        mapped = np.sort(6 + 2 * np.cos(np.pi * float(flux)) * tri)
        map_error = max(map_error, np.abs(np.sort(top**2) - mapped).max())
assert map_error < 1e-10


def upper_edges(flux, k_values):
    """Lowest and highest level of the non-negative hub-derived branch."""
    tops = [np.linalg.eigvalsh(dice_bloch(flux, (k1, k2)))[-flux.denominator:]
            for k1 in k_values for k2 in k_values]
    low, high = np.min(tops), np.max(tops)
    bound = 12 * abs(np.cos(np.pi * float(flux)))
    assert max(abs(low**2 - 6), abs(high**2 - 6)) <= bound + 1e-10
    return low, high


edges = {flux: upper_edges(flux, grid)
         for flux in [Fraction(0), Fraction(1, 3), Fraction(2, 5), half]}
assert edges[Fraction(2, 5)][1] - edges[Fraction(2, 5)][0] > 0.1

# ---- finite piece in real space; every hub keeps all six rims
RADIUS = 5
span = range(-RADIUS, RADIUS + 1)
hubs = [(3 * i, 3 * j) for i in span for j in span if abs(i + j) <= RADIUS]
rims = sorted({(p + dp, q + dq) for p, q in hubs for dp, dq in LINKS})
sites = hubs + rims
index = {site: n for n, site in enumerate(sites)}
n_hubs, n_sites = len(hubs), len(sites)


def cluster(f, rim_rim=0.0):
    """Real-space Hamiltonian in the symmetric gauge."""
    h = np.zeros((n_sites, n_sites), complex)
    for (p, q), i in index.items():
        for dp, dq in LINKS:
            j = index.get((p + dp, q + dq))
            if j is None:
                continue
            size = 1.0 if min(i, j) < n_hubs else rim_rim
            angle = np.pi * f * (p * (q + dq) - q * (p + dp)) / 3
            h[j, i] = size * np.exp(1j * angle)
    return h


def evolve(h, start, times):
    """Amplitudes (site, time) by full diagonalization."""
    energy, vectors = np.linalg.eigh(h)
    weights = vectors[start].conj()[:, None]
    return vectors @ (np.exp(-1j * np.outer(energy, times)) * weights)


# Phase around every complete rhombus, at a generic flux and at half flux.
for f in (0.31, 0.5):
    h = cluster(f)
    rhombi = 0
    for p, q in hubs:
        for n in range(6):
            s, r = LINKS[n], LINKS[(n + 1) % 6]
            far = (p + s[0] + r[0], q + s[1] + r[1])
            if far not in index:
                continue
            loop = [index[(p, q)], index[(p + s[0], q + s[1])], index[far],
                    index[(p + r[0], q + r[1])]]
            product = np.prod([h[loop[(m + 1) % 4], loop[m]]
                               for m in range(4)])
            assert abs(product - np.exp(2j * np.pi * f)) < 1e-10
            rhombi += 1
    assert rhombi > 100

H = cluster(0.5)
T = H[n_hubs:, :n_hubs]
assert np.abs(T.conj().T @ T - 6 * np.eye(n_hubs)).max() < 1e-11
energy, vectors = np.linalg.eigh(H)
n_plus = int(np.sum(np.abs(energy - ROOT6) < 1e-9))
n_minus = int(np.sum(np.abs(energy + ROOT6) < 1e-9))
n_zero = int(np.sum(np.abs(energy) < 1e-9))
assert n_plus == n_minus == n_hubs and n_zero == len(rims) - n_hubs

# Compact eigenstates, one pair per hub.
for sign in (1, -1):
    compact = (np.eye(n_sites) + sign * H / ROOT6)[:, :n_hubs] / np.sqrt(2)
    assert np.abs(H @ compact - sign * ROOT6 * compact).max() < 1e-11
    overlap = compact.conj().T @ compact
    assert np.abs(overlap - np.eye(n_hubs)).max() < 1e-11
    assert np.all(np.sum(np.abs(compact) > 1e-12, axis=0) == 7)

# Hubs coupled to the two rim types with unequal strengths.
t_a, t_b = 1.1, 1.0
scale = np.array([t_a if p % 3 == 1 else t_b for p, q in rims])
unequal = (scale[:, None] * T).conj().T @ (scale[:, None] * T)
hub_hop = abs(unequal[index[(0, 0)], index[(3, 0)]])
assert abs(hub_hop - abs(t_a**2 - t_b**2)) < 1e-11


def distance(site, origin):
    """Separation in units of a."""
    dp, dq = site[0] - origin[0], site[1] - origin[1]
    return np.sqrt((dp * dp + dp * dq + dq * dq) / 3)


# Zero-energy projector from numerical null vectors, seen from a central rim.
rim_site = (1, 1)
rim0 = index[rim_site]
null = vectors[:, np.abs(energy) < 1e-9]
column = np.abs(null @ null[rim0].conj())
near_hubs = [i for i in range(n_hubs)
             if abs(distance(sites[i], rim_site) - 1) < 1e-9]
inner = [i for i in range(n_hubs, n_sites)
         if abs(distance(sites[i], rim_site) - 1) < 1e-9]
outer = [i for i in range(n_hubs, n_sites)
         if 1.1 < distance(sites[i], rim_site) < 2.01]
assert (len(near_hubs), len(inner), len(outer)) == (3, 3, 9)
expected = np.zeros(n_sites)
expected[rim0], expected[outer] = 1 / 2, 1 / 6
assert np.abs(column - expected).max() < 1e-10

# ---- packets at half flux against the closed formulas
times = np.linspace(0, 40, 161)
hub0 = index[(0, 0)]
hub_rims = [index[link] for link in LINKS]
cage = [hub0] + hub_rims
prob_hub = np.abs(evolve(H, hub0, times))**2
want = np.zeros_like(prob_hub)
want[hub0] = np.cos(ROOT6 * times)**2
want[hub_rims] = np.sin(ROOT6 * times)**2 / 6
hub_error = np.abs(prob_hub - want).max()
assert hub_error < 1e-10

prob_rim = np.abs(evolve(H, rim0, times))**2
want = np.zeros_like(prob_rim)
want[rim0] = np.cos(ROOT6 * times / 2)**4
want[near_hubs] = np.sin(ROOT6 * times)**2 / 6
want[outer] = np.sin(ROOT6 * times / 2)**4 / 9
rim_error = np.abs(prob_rim - want).max()
assert rim_error < 1e-10
hub_support = int(np.sum(prob_hub.max(axis=1) > 1e-18))
rim_reached = np.flatnonzero(prob_rim.max(axis=1) > 1e-18)
rim_reach = max(distance(sites[i], rim_site) for i in rim_reached)
assert hub_support == 7 and len(rim_reached) == 13
assert abs(rim_reach - 2) < 1e-12


def escape(h, model_times):
    """Largest probability outside the seven-site cage of the start hub."""
    inside = np.sum(np.abs(evolve(h, hub0, model_times)[cage])**2, axis=0)
    return float(np.max(1 - inside))


return_time = np.pi / ROOT6
free_escape = escape(cluster(0.0), np.array([return_time]))
assert free_escape > 0.5

# ---- example: one electron, GaAs constants; t_mev is illustrative and
# exceeds the limit of about 0.054 meV that the mass sets at this spacing
a_nm, t_mev = 100.0, 0.1
atomic_nm = 0.3
mass_ratio, eps_r, g_factor = 0.067, 12.9, 0.44
confine_mev, temperature_k = 3.0, 0.05
coherence_ns, observe_ns = 1.0, 0.1
flux_error, rim_rim = 0.01, 0.05
tuned_mev, untuned_mev = 0.01, 0.1
hub_offset_mev = 0.1

mev = 1e-3 * sc.e
area_nm2 = a_nm**2 * np.sqrt(3) / 2
field = sc.h / (2 * sc.e) / (area_nm2 * 1e-18)
atomic_field = field * (a_nm / atomic_nm)**2
time_unit_ps = sc.hbar / (t_mev * mev) * 1e12
observe = np.linspace(0, observe_ns * 1e3 / time_unit_ps, 401)

ideal = escape(H, observe)
off_flux = escape(cluster(0.5 * (1 + flux_error)), observe)
cross = escape(cluster(0.5, rim_rim), observe)
shifted = H.copy()
shifted[range(n_hubs), range(n_hubs)] += hub_offset_mev / t_mev
offset_escape = escape(shifted, observe)


def disorder_escape(rms_mev, samples=12):
    values = [escape(H + np.diag(rng.normal(0, rms_mev / t_mev, n_sites)),
                     observe) for _ in range(samples)]
    return np.mean(values)


tuned, untuned = disorder_escape(tuned_mev), disorder_escape(untuned_mev)
assert ideal < 1e-10 and offset_escape < 1e-10
assert min(off_flux, cross, tuned) > 1e-5 and untuned > tuned

off_edges = upper_edges(Fraction(101, 200), [0.0])
off_width_uev = (off_edges[1] - off_edges[0]) * t_mev * 1e3
gap_mev = ROOT6 * t_mev
thermal_uev = sc.k * temperature_k / sc.e * 1e6
bohr_magneton = sc.physical_constants["Bohr magneton"][0]
zeeman_uev = g_factor * bohr_magneton * field / sc.e * 1e6
cyclotron_mev = sc.hbar * sc.e * field / (mass_ratio * sc.m_e) / mev
squeeze = np.sqrt(1 + (cyclotron_mev / (2 * confine_mev))**2) - 1
virtual_uev = t_mev**2 / confine_mev * 1e3
coulomb_mev_nm = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps_r) / mev * 1e9
tilt_nm = np.sqrt(coulomb_mev_nm * 2 * a_nm / tuned_mev)
lost = 1 - np.exp(-observe_ns / coherence_ns)

print("MODEL (energies in t, times in hbar/t)")
print(f"sqrt(6) = {ROOT6:.6f}")
print(f"half flux, 144 k points: largest level error = {flat_error:.1e} t")
for flux, (low, high) in edges.items():
    print(f"f = {flux}: upper branch from {low:.4f} to {high:.4f} t")
print(f"flux map to triangular lattice: error in E^2 = {map_error:.1e} t^2")
print(f"hub offset {offset} t: levels {flat_offset[0]:.4f}, 0, "
      f"{flat_offset[-1]:.4f} t")
print(f"t_A = {t_a}, t_B = {t_b}: hub-hub term in H^2 = {hub_hop:.4f}")
print(f"finite piece: {n_hubs} hubs, {len(rims)} rims")
print(f"states at -sqrt6, 0, +sqrt6: {n_minus}, {n_zero}, {n_plus}")
print(f"zero projector: own rim {column[rim0]:.4f}, "
      f"nine outer rims {column[outer].mean():.4f}")
print(f"hub start: {hub_support} sites reached, "
      f"formula error {hub_error:.1e}")
print(f"rim start: {len(rim_reached)} sites reached, "
      f"formula error {rim_error:.1e}")
print(f"rim start: farthest site reached = {rim_reach:.3f} a")
print(f"packets followed up to time {times[-1]:.0f} hbar/t")
print(f"hub return time = {return_time:.4f} hbar/t")
print(f"zero flux, same time: outside the cage = {free_escape:.4f}")
print("EXAMPLE: one electron, GaAs constants, t too large for GaAs at this a")
print(f"a = {a_nm:.0f} nm, t = {t_mev} meV, rhombus = {area_nm2:.0f} nm^2")
print(f"field for half flux = {field:.4f} T")
print(f"field if a were {atomic_nm} nm = {atomic_field:.3g} T")
print(f"flat levels = 0 and +/-{gap_mev:.4f} meV")
print(f"hbar/t = {time_unit_ps:.3f} ps")
print(f"hub return time = {return_time * time_unit_ps:.2f} ps")
print(f"rim return time = {2 * return_time * time_unit_ps:.2f} ps")
print(f"LARGEST ESCAPE FROM THE HUB CAGE WITHIN {observe_ns} ns")
print(f"ideal lattice: {ideal:.1e}")
print(f"hub offset {hub_offset_mev} meV: {offset_escape:.1e}")
print(f"flux error {100 * flux_error:.0f} %: {off_flux:.4f}")
print(f"rim-rim hopping {rim_rim} t: {cross:.4f}")
print(f"dot scatter {tuned_mev} meV rms (tuned), mean of 12: {tuned:.4f}")
print(f"dot scatter {untuned_mev} meV rms (untuned), mean of 12: "
      f"{untuned:.4f}")
print("OTHER NEGLECTED EFFECTS")
print(f"level spread at that flux error = {off_width_uev:.3f} ueV")
print(f"coherence lost in {observe_ns} ns (time {coherence_ns} ns) = "
      f"{100 * lost:.1f} %")
print(f"kT at {temperature_k} K = {thermal_uev:.2f} ueV")
print(f"Zeeman splitting (|g| = {g_factor}) = {zeeman_uev:.2f} ueV")
print(f"cyclotron energy (m = {mass_ratio} m_e) = {cyclotron_mev:.3f} meV")
print(f"dot level spacing = {confine_mev} meV")
print(f"magnetic stiffening of the dot = {100 * squeeze:.2f} %")
print(f"t^2/spacing (virtual hops can be much larger) = {virtual_uev:.2f} ueV")
print(f"Coulomb energy at distance a (eps_r = {eps_r}) = "
      f"{coulomb_mev_nm / a_nm:.3f} meV")
print(f"second electron tilts a cage by {tuned_mev} meV at {tilt_nm:.0f} nm")
print("done: every assertion held")
```

Printed output:

```
MODEL (energies in t, times in hbar/t)
sqrt(6) = 2.449490
half flux, 144 k points: largest level error = 2.2e-15 t
f = 0: upper branch from 0.0000 to 4.2426 t
f = 1/3: upper branch from 0.0000 to 3.0000 t
f = 2/5: upper branch from 1.8484 to 2.7745 t
f = 1/2: upper branch from 2.4495 to 2.4495 t
flux map to triangular lattice: error in E^2 = 2.1e-14 t^2
hub offset 0.7 t: levels -2.1244, 0, 2.8244 t
t_A = 1.1, t_B = 1.0: hub-hub term in H^2 = 0.2100
finite piece: 91 hubs, 216 rims
states at -sqrt6, 0, +sqrt6: 91, 125, 91
zero projector: own rim 0.5000, nine outer rims 0.1667
hub start: 7 sites reached, formula error 2.8e-14
rim start: 13 sites reached, formula error 7.3e-15
rim start: farthest site reached = 2.000 a
packets followed up to time 40 hbar/t
hub return time = 1.2825 hbar/t
zero flux, same time: outside the cage = 0.8725
EXAMPLE: one electron, GaAs constants, t too large for GaAs at this a
a = 100 nm, t = 0.1 meV, rhombus = 8660 nm^2
field for half flux = 0.2388 T
field if a were 0.3 nm = 2.65e+04 T
flat levels = 0 and +/-0.2449 meV
hbar/t = 6.582 ps
hub return time = 8.44 ps
rim return time = 16.88 ps
LARGEST ESCAPE FROM THE HUB CAGE WITHIN 0.1 ns
ideal lattice: 1.3e-15
hub offset 0.1 meV: -6.7e-16
flux error 1 %: 0.0571
rim-rim hopping 0.05 t: 0.1170
dot scatter 0.01 meV rms (tuned), mean of 12: 0.1836
dot scatter 0.1 meV rms (untuned), mean of 12: 0.7094
OTHER NEGLECTED EFFECTS
level spread at that flux error = 4.327 ueV
coherence lost in 0.1 ns (time 1.0 ns) = 9.5 %
kT at 0.05 K = 4.31 ueV
Zeeman splitting (|g| = 0.44) = 6.08 ueV
cyclotron energy (m = 0.067 m_e) = 0.413 meV
dot level spacing = 3.0 meV
magnetic stiffening of the dot = 0.24 %
t^2/spacing (virtual hops can be much larger) = 3.33 ueV
Coulomb energy at distance a (eps_r = 12.9) = 1.116 meV
second electron tilts a cage by 0.01 meV at 1494 nm
done: every assertion held
```
